# Why Graded Nanocrystal Interfaces Can Suppress Auger Recombination: verification in Python

```python
"""Auger ejection from a two-band well with an abrupt or a graded interface.

Results under test: an abrupt interface gives a confined state a k^-2 Fourier
tail, a tanh interface of length w gives exp(-pi w k/2) times a power. The
Auger integral J has the gradient of M as its exact source. For a weak step
and a thickness at which |sin(k_f b)| is largest, grading multiplies J by
nearly y/sinh(y), y = pi k_f w/2. At other thicknesses a term in cos(k_f b),
which grows with w, also matters.

H = [[M, -c d/dx], [c d/dx, -M]]; M(x) = half the local gap (eV),
c = hbar * band velocity (eV nm), (u, v) = confined electron spinor at E0,
(f, g) = ejected electron spinor at Ef = 3 E0, b = half thickness (nm),
J = integral of (u^2 - v^2)(g u - f v), the confined Auger integral.
Rates omit the common squared Coulomb strength, so only ratios have meaning.
"""
from collections import namedtuple
from math import sqrt, pi, tanh, sinh, sin, cos, exp
import numpy as np
from scipy import constants as const
from scipy.integrate import odeint, quad, simpson
from scipy.optimize import brentq

Well = namedtuple("Well", "c m_in step b w eps_ratio reach")
Auger = namedtuple("Auger", "E0 kf rate J u_edge norm")
ODE = dict(rtol=1e-10, atol=1e-12, mxstep=50000)
START = [1.0, 0.0, 0.0, 1.0, 0.0, 0.0]


def make_well(c, m_in, step, b, w, eps_ratio=1.0, reach=None):
    if reach is None:
        # several decay lengths of the confined state, and the tanh tail
        reach = max(6 * w, 10 * c / (m_in + step),
                    8 * c / sqrt((m_in + step)**2 - m_in**2))
    return Well(c, m_in, step, b, w, eps_ratio, reach)


def profile(x, b, w):
    return 0.5 * (2 + tanh((x - b) / w) - tanh((x + b) / w))


def bound_rhs(y, x, well, E, Ef, flat):
    u, v = y.tolist()
    d = profile(x, well.b, well.w) if flat is None else flat
    M = well.m_in + well.step * d
    return [(E + M) * v / well.c, (M - E) * u / well.c]


def full_rhs(y, x, well, E, Ef, flat):
    u, v, f, g, _, _ = y.tolist()
    d = profile(x, well.b, well.w) if flat is None else flat
    M = well.m_in + well.step * d
    eps = 1 + (well.eps_ratio - 1) * d
    c = well.c
    return [(E + M) * v / c, (M - E) * u / c,
            (Ef + M) * g / c, (M - Ef) * f / c,
            (u * u - v * v) * (g * u - f * v) / eps, u * u + v * v]


def integrate(rhs, start, well, E, Ef=0.0):
    """Solution at the interface centre and far out in the barrier."""
    end = well.b + well.reach
    if well.w == 0:
        edge = odeint(rhs, start, [0, well.b],
                      args=(well, E, Ef, 0.0), **ODE)[-1]
        far = odeint(rhs, edge, [well.b, end],
                     args=(well, E, Ef, 1.0), **ODE)[-1]
        return edge, far
    sol = odeint(rhs, start, [0, well.b, end],
                 args=(well, E, Ef, None), **ODE)
    return sol[1], sol[2]


def ground_energy(well):
    m_out = well.m_in + well.step

    def mismatch(E):
        _, far = integrate(bound_rhs, [1.0, 0.0], well, E)
        return (E + m_out) * far[1] + sqrt(m_out**2 - E**2) * far[0]

    top = min(m_out - 1e-3 * well.step,
              sqrt(well.m_in**2 + (0.75 * pi * well.c / well.b)**2))
    return brentq(mismatch, well.m_in, top, xtol=1e-15, rtol=1e-14)


def auger(well, Ef=None):
    """Golden-rule rate from the commutator form of the matrix element."""
    c, m_out = well.c, well.m_in + well.step
    E0 = ground_energy(well)
    Ef = 3 * E0 if Ef is None else Ef
    assert Ef > m_out, "ejected electron must be above the barrier"
    edge, far = integrate(full_rhs, START, well, E0, Ef)
    J, norm = 2 * far[4], 2 * far[5]
    element = c / (Ef - E0) * c / (2 * E0) * J / norm**1.5
    amp2 = far[2]**2 + far[3]**2 * (Ef + m_out) / (Ef - m_out)
    k_out = sqrt(Ef**2 - m_out**2) / c
    rate = (Ef + m_out) / (c**2 * k_out * amp2) * element**2
    kf = sqrt(Ef**2 - well.m_in**2) / c
    return Auger(E0, kf, rate, J, edge[0], norm)


# ---------------- rough PbTe-like inputs ----------------
gap, high_gap, low_gap = 0.32, 0.60, 0.40
mass, light_mass = 0.20, 0.03
half, thick_half, w_ref, w_thick = 4.0, 8.0, 1.0, 3.0
eps_optical, eps_ratio, temperature, lateral = 33.0, 0.8, 300.0, 30.0
h2_over_m = const.hbar**2 / const.m_e / const.e * 1e18     # eV nm^2
m_in = gap / 2
step, low_step = (high_gap - gap) / 2, (low_gap - gap) / 2
m_out = m_in + step
c = sqrt(h2_over_m / mass * gap / 2)
c_light = sqrt(h2_over_m / light_mass * gap / 2)

sharp_well = make_well(c, m_in, step, half, 0.0)
soft_well = make_well(c, m_in, step, half, w_ref)
thick_sharp_well = make_well(c, m_in, low_step, thick_half, 0.0)
thick_soft_well = make_well(c, m_in, low_step, thick_half, w_thick)
sharp, soft = auger(sharp_well), auger(soft_well)
thick_sharp, thick_soft = auger(thick_sharp_well), auger(thick_soft_well)
k0 = sqrt(sharp.E0**2 - m_in**2) / c
kappa = sqrt(m_out**2 - sharp.E0**2) / c
thick_k0 = sqrt(thick_sharp.E0**2 - m_in**2) / c
thick_kappa = sqrt((m_in + low_step)**2 - thick_sharp.E0**2) / c

# ---------------- Fourier tail of the abrupt well ----------------
u_b = cos(k0 * half)
v_b = -c * k0 / (sharp.E0 + m_in) * sin(k0 * half)


def sharp_transform(k):
    """Cosine transform of u and sine transform of v, by quadrature."""
    ratio = -c * k0 / (sharp.E0 + m_in)
    far = half + 35 / kappa
    opt = dict(wvar=k, epsabs=1e-12, epsrel=1e-10, limit=500)
    uc = quad(lambda x: cos(k0 * x), 0, half, weight="cos", **opt)[0]
    uc += quad(lambda x: u_b * exp(-kappa * (x - half)), half, far,
               weight="cos", **opt)[0]
    vs = quad(lambda x: ratio * sin(k0 * x), 0, half,
              weight="sin", **opt)[0]
    vs += quad(lambda x: v_b * exp(-kappa * (x - half)), half, far,
               weight="sin", **opt)[0]
    return 2 * uc, 2 * vs


k_cos, k_sin = 50 * pi / half, 50.5 * pi / half
tail_u = -2 * step * v_b * cos(k_cos * half) / (c * k_cos**2)
tail_v = -2 * step * u_b * sin(k_sin * half) / (c * k_sin**2)
ratio_u = sharp_transform(k_cos)[0] / tail_u
ratio_v = sharp_transform(k_sin)[1] / tail_v
assert abs(ratio_u - 1) < 0.02 and abs(ratio_v - 1) < 0.02


# ---------------- spectral diagonalization of graded wells ----------------
def diagonalize(well, n, box):
    """Fourier-grid eigenstates; n odd avoids a spurious highest mode."""
    spacing = box / n
    index = np.arange(n)
    grid = (index - (n - 1) / 2) * spacing
    diff = index[:, None] - index[None, :]
    angle = np.sin(pi * diff / n)
    np.fill_diagonal(angle, 1.0)
    deriv = pi / box * np.where(diff % 2 == 0, 1.0, -1.0) / angle
    np.fill_diagonal(deriv, 0.0)
    mass_x = np.diag([well.m_in + well.step * profile(t, well.b, well.w)
                      for t in grid])
    matrix = np.block([[mass_x, -well.c * deriv], [well.c * deriv, -mass_x]])
    return grid, spacing, *np.linalg.eigh(matrix)


n_grid = 701
x, h, levels, vecs = diagonalize(soft_well, n_grid, 50.0)
electron, hole = vecs[:, n_grid], vecs[:, n_grid - 1]
assert abs(levels[n_grid] - soft.E0) < 1e-6
assert abs(levels[n_grid] + levels[n_grid - 1]) < 1e-9


def soft_weight(k):
    wave = np.exp(-1j * k * x)
    return h * (abs(wave @ electron[:n_grid])**2
                + abs(wave @ electron[n_grid:])**2)


def sharp_weight(k):
    a, s = sharp_transform(k)
    return (a * a + s * s) / sharp.norm


window = np.linspace(0, pi / half, 40)
shift = 8 * pi / half
low = max(soft_weight(5.0 + q) for q in window)
high = max(soft_weight(5.0 + shift + q) for q in window)
# remove the mean 1/k amplitude factor; the remaining power is k^(+-s)
decay = -(0.5 * np.log(high / low) + np.log((5.0 + shift) / 5.0)) / shift
assert abs(decay / (pi * w_ref / 2) - 1) < 0.07

# ------------- golden rule: box states and explicit Coulomb sum -------------
charge = (electron[:n_grid] * hole[:n_grid]
          + electron[n_grid:] * hole[n_grid:]) / h
potential = -0.5 * h * np.abs(x[:, None] - x[None, :]) @ charge
upper = vecs[:n_grid, n_grid:]
odd = np.where(np.sum(upper * upper[::-1], axis=0) < 0)[0] + n_grid
odd_levels = levels[odd]
elements = vecs[:, odd].T @ (np.concatenate([potential, potential]) * electron)
centre = int(np.argmin(abs(odd_levels - 3 * soft.E0)))
box_rates, formula_rates = [], []
for i in range(centre - 3, centre + 4):
    spacing = (odd_levels[i + 1] - odd_levels[i - 1]) / 2
    box_rates.append(2 * pi * elements[i]**2 / spacing)
    formula_rates.append(auger(soft_well, odd_levels[i]).rate)
box_rates, formula_rates = np.array(box_rates), np.array(formula_rates)
rule_error = np.max(abs(box_rates - formula_rates)) / np.max(box_rates)
assert rule_error < 0.04, rule_error   # grid Coulomb sum and level spacing


# ------------- the gradient of M as exact source of J -------------
def products(u, v, f, g):
    cubic = [u**(3 - j) * v**j for j in range(4)]
    return np.array([q * f for q in cubic] + [q * g for q in cubic])


def generator(M, E, Ef, velocity):
    """Matrix A(M) with dY/dx = A Y for the eight products Y."""
    A = np.zeros((8, 8))
    for j in range(4):
        for s in (0, 4):
            if j < 3:
                A[s + j, s + j + 1] = (3 - j) * (E + M)
            if j > 0:
                A[s + j, s + j - 1] = j * (M - E)
        A[j, 4 + j] = Ef + M
        A[4 + j, j] = M - Ef
    return A / velocity


# integrand u^3 g - u v^2 g - u^2 v f + v^3 f in the basis of products
integrand_row = np.array([0, -1, 0, 1, 1, 0, -1, 0], dtype=float)


def gradient_J(well, E):
    """J rebuilt only from places where M changes."""
    Ef = 3 * E

    def primitive(M):
        return np.linalg.solve(generator(M, E, Ef, well.c).T, integrand_row)

    if well.w == 0:
        edge, _ = integrate(full_rhs, START, well, E, Ef)
        jump = primitive(well.m_in) - primitive(well.m_in + well.step)
        return 2 * jump @ products(*edge[:4])
    grid = np.linspace(0, well.b + well.reach, 1201)
    sol = odeint(full_rhs, START, grid, args=(well, E, Ef, None), **ODE)
    B = (generator(1.0, E, Ef, well.c) - generator(0.0, E, Ef, well.c))
    source = []
    for t, y in zip(grid, sol):
        M = well.m_in + well.step * profile(t, well.b, well.w)
        slope = well.step / (2 * well.w) * (
            tanh((t + well.b) / well.w)**2 - tanh((t - well.b) / well.w)**2)
        A = generator(M, E, Ef, well.c)
        dl = -np.linalg.solve(A.T, B.T @ primitive(M))
        source.append(-slope * dl @ products(*y[:4]))
    return 2 * simpson(np.array(source), x=grid)


source_errors = []
for well, res in ((sharp_well, sharp), (soft_well, soft),
                  (thick_sharp_well, thick_sharp),
                  (thick_soft_well, thick_soft)):
    source_errors.append(abs(gradient_J(well, res.E0) - res.J))
assert max(source_errors) < 2e-6, source_errors


# ---------------- weak-step law for the Auger integral ----------------
def grading_factor(k, w):
    y = pi * k * w / 2
    return 1.0 if y == 0 else y / sinh(y)


weak_step = 0.002 * m_in
weak_half = 11.5 * pi * c / (sqrt(8) * m_in)
weak_ratio = {}
for w in (0.0, 1.0):
    trial = make_well(c, m_in, weak_step, weak_half, w, reach=170.0)
    res = auger(trial)
    f_edge = (3 * res.E0 + m_in) / (c * res.kf) * sin(res.kf * weak_half)
    law = (3 * c / (4 * m_in**2) * weak_step * res.u_edge**3
           * f_edge * grading_factor(res.kf, w))
    weak_ratio[w] = res.J / law
    assert abs(weak_ratio[w] - 1) < 0.05, weak_ratio


# ---------------- size-averaged rates ----------------
def size_rates(velocity, barrier, middle, w, eps=1.0, count=10):
    kf = auger(make_well(velocity, m_in, barrier, middle, 0.0)).kf
    sizes = middle + ((np.arange(count) + 0.5) / count - 0.5) * pi / kf
    return np.array([auger(make_well(velocity, m_in, barrier, b, w, eps)).rate
                     for b in sizes])


thin = {w: size_rates(c, step, half, w).mean()
        for w in (0.0, 0.25, 0.5, 1.0, 1.5)}
thick_all = {w: size_rates(c, low_step, thick_half, w)
             for w in (0.0, 0.5, 1.0, 2.0, 3.0, 4.0)}
thick = {w: r.mean() for w, r in thick_all.items()}
assert thick[4.0] < thick[3.0] < thick[2.0]
assert thick[3.0] < 0.5 * thick[0.0]
thick_high = (size_rates(c, step, thick_half, w_thick).mean()
              / size_rates(c, step, thick_half, 0.0).mean())

# abrupt slab resized to the confinement energy of the graded one
same_half = brentq(lambda b: ground_energy(
    make_well(c, m_in, low_step, b, 0.0)) - thick_soft.E0, 3.0, 14.0,
    xtol=1e-8)
same_energy = size_rates(c, low_step, same_half, 0.0).mean()
assert same_energy > thick[w_thick]

# ---------------- neglected effects, thick slab ----------------
light = (size_rates(c_light, low_step, thick_half, w_thick).mean()
         / size_rates(c_light, low_step, thick_half, 0.0).mean())
eps_sharp = size_rates(c, low_step, thick_half, 0.0, eps_ratio).mean()
eps_soft = size_rates(c, low_step, thick_half, w_thick, eps_ratio).mean()
coulomb = const.e / (4 * pi * const.epsilon_0 * eps_optical
                     * 2 * thick_half * 1e-9)
k_shift = 3 * thick_sharp.E0 * coulomb / (c * thick_sharp.kf)**2
kT = const.k * temperature / const.e
n_small = 301
thick_levels = diagonalize(thick_soft_well, n_small, 70.0)[2]
next_gap = thick_levels[n_small + 1] - thick_levels[n_small]
lateral_energy = pi**2 * h2_over_m / (light_mass * lateral**2)

# ---------------- output ----------------
print(f"PbTe gap, rough: {gap:.2f} eV; mass along normal: {mass:.2f} m0")
print(f"half gap M in well: {m_in:.3f} eV; c = hbar v: {c:.4f} eV nm")
for name, b, g, d, r, q, kap in (
        ("thin", half, high_gap, step, sharp, k0, kappa),
        ("thick", thick_half, low_gap, low_step, thick_sharp, thick_k0,
         thick_kappa)):
    print(f"{name} slab: 2b={2 * b:.0f} nm, barrier gap {g:.2f} eV, "
          f"D={d:.3f} eV")
    print(f"  abrupt: E0={r.E0:.4f} eV, 3E0={3 * r.E0:.4f} eV")
    print(f"  k0={q:.3f}, 3k0={3 * q:.3f}, kf={r.kf:.3f} 1/nm")
    print(f"  missing kf-3k0={r.kf - 3 * q:.3f}, decay={kap:.3f} 1/nm")
print(f"E0 graded: thin w=1 nm {soft.E0:.4f} eV, "
      f"thick w=3 nm {thick_soft.E0:.4f} eV")
print(f"edge density u(b)^2/norm, thin: abrupt "
      f"{sharp.u_edge**2 / sharp.norm:.4f}, w=1 nm "
      f"{soft.u_edge**2 / soft.norm:.4f} 1/nm")
print(f"abrupt tail, computed/law: u {ratio_u:.4f}, v {ratio_v:.4f}")
print(f"graded decay, w=1 nm: {decay:.3f} nm; pi w/2: {pi * w_ref / 2:.3f} nm")
print("thin slab, Fourier weight averaged over a k period:")
for multiple in (1, 2, 3):
    ks = multiple * sharp.kf + ((np.arange(8) + 0.5) / 8 - 0.5) * pi / half
    a = np.mean([sharp_weight(k) for k in ks])
    s = np.mean([soft_weight(k) for k in ks])
    print(f"  k={multiple}kf: abrupt {a:.3e} nm, w=1 nm {s:.3e} nm")
print(f"J, thick: abrupt {thick_sharp.J:.3e} nm, w=3 nm {thick_soft.J:.3e} nm")
print(f"largest error of J from the gradient: {max(source_errors):.1e} nm")
print(f"weak step D in law test: {weak_step * 1e3:.3f} meV")
print(f"weak-step J, computed/law: abrupt {weak_ratio[0.0]:.4f}, "
      f"w=1 nm {weak_ratio[1.0]:.4f}")
print(f"golden rule, largest box/formula mismatch: {100 * rule_error:.2f} %")
for name, table, r in (("thin", thin, sharp), ("thick", thick, thick_sharp)):
    print(f"{name} slab, size-averaged rate/abrupt; weak-step F^2:")
    for w, value in table.items():
        print(f"  w={w:.2f} nm: {value / table[0.0]:.3e}; "
              f"{grading_factor(r.kf, w)**2:.3e}")
print(f"10-90% width of the tanh, in units of w: {2 * np.arctanh(0.8):.3f}")
print(f"thick slab, suppression at w=3 nm: {thick[0.0] / thick[3.0]:.1f} times")
print(f"16 nm slab, high barrier, w=3 nm/abrupt: {thick_high:.3e}")
print(f"thick slab, size period pi/kf in b: {pi / thick_sharp.kf:.3f} nm")
print(f"thick abrupt rate over sizes: min/mean "
      f"{thick_all[0.0].min() / thick[0.0]:.4f}, max/mean "
      f"{thick_all[0.0].max() / thick[0.0]:.4f}")
print(f"abrupt b with E0 of thick w=3 nm: {same_half:.3f} nm; "
      f"its rate/graded: {same_energy / thick[3.0]:.1f}")
print(f"mass {light_mass:.2f} m0, thick w=3 nm/abrupt: {light:.3e}")
print(f"dielectric ratio {eps_ratio:.1f}, thick w=3 nm/abrupt: "
      f"{eps_soft / eps_sharp:.3e}")
print(f"same dielectric step, abrupt rate: {eps_sharp / thick[0.0]:.3f} times")
print(f"Coulomb energy at one slab thickness, permittivity {eps_optical:.0f}: {coulomb * 1e3:.2f} meV; "
      f"kf change {100 * k_shift:.2f} %")
print(f"next level, thick w=3 nm: {next_gap * 1e3:.1f} meV above E0")
print(f"kT at {temperature:.0f} K: {kT * 1e3:.1f} meV; "
      f"Boltzmann factor {exp(-next_gap / kT):.3f}")
print(f"parabolic lateral energy, {lateral:.0f} nm edge, mass {light_mass:.2f} m0: "
      f"{lateral_energy * 1e3:.1f} meV")
print("all good")
```

Output:

```
PbTe gap, rough: 0.32 eV; mass along normal: 0.20 m0
half gap M in well: 0.160 eV; c = hbar v: 0.2469 eV nm
thin slab: 2b=8 nm, barrier gap 0.60 eV, D=0.140 eV
  abrupt: E0=0.1756 eV, 3E0=0.5268 eV
  k0=0.293, 3k0=0.879, kf=2.033 1/nm
  missing kf-3k0=1.154, decay=0.985 1/nm
thick slab: 2b=16 nm, barrier gap 0.40 eV, D=0.040 eV
  abrupt: E0=0.1643 eV, 3E0=0.4930 eV
  k0=0.152, 3k0=0.456, kf=1.889 1/nm
  missing kf-3k0=1.433, decay=0.462 1/nm
E0 graded: thin w=1 nm 0.1791 eV, thick w=3 nm 0.1665 eV
edge density u(b)^2/norm, thin: abrupt 0.0272, w=1 nm 0.0205 1/nm
abrupt tail, computed/law: u 0.9977, v 0.9995
graded decay, w=1 nm: 1.523 nm; pi w/2: 1.571 nm
thin slab, Fourier weight averaged over a k period:
  k=1kf: abrupt 1.579e-03 nm, w=1 nm 1.455e-04 nm
  k=2kf: abrupt 8.092e-05 nm, w=1 nm 1.290e-07 nm
  k=3kf: abrupt 1.737e-05 nm, w=1 nm 8.103e-11 nm
J, thick: abrupt 1.067e-02 nm, w=3 nm -1.056e-04 nm
largest error of J from the gradient: 1.9e-10 nm
weak step D in law test: 0.320 meV
weak-step J, computed/law: abrupt 0.9978, w=1 nm 0.9971
golden rule, largest box/formula mismatch: 0.22 %
thin slab, size-averaged rate/abrupt; weak-step F^2:
  w=0.00 nm: 1.000e+00; 1.000e+00
  w=0.25 nm: 1.106e+00; 8.121e-01
  w=0.50 nm: 1.243e+00; 4.551e-01
  w=1.00 nm: 6.891e-01; 6.894e-02
  w=1.50 nm: 1.596e-01; 6.346e-03
thick slab, size-averaged rate/abrupt; weak-step F^2:
  w=0.00 nm: 1.000e+00; 1.000e+00
  w=0.50 nm: 6.883e-01; 5.035e-01
  w=1.00 nm: 3.199e-01; 9.374e-02
  w=2.00 nm: 2.373e-02; 9.877e-04
  w=3.00 nm: 6.135e-04; 5.884e-06
  w=4.00 nm: 4.398e-05; 2.770e-08
10-90% width of the tanh, in units of w: 2.197
thick slab, suppression at w=3 nm: 1630.0 times
16 nm slab, high barrier, w=3 nm/abrupt: 9.517e-03
thick slab, size period pi/kf in b: 1.663 nm
thick abrupt rate over sizes: min/mean 0.0084, max/mean 1.8704
abrupt b with E0 of thick w=3 nm: 6.064 nm; its rate/graded: 8419.5
mass 0.03 m0, thick w=3 nm/abrupt: 8.862e-02
dielectric ratio 0.8, thick w=3 nm/abrupt: 5.542e-03
same dielectric step, abrupt rate: 0.042 times
Coulomb energy at one slab thickness, permittivity 33: 2.73 meV; kf change 0.62 %
next level, thick w=3 nm: 13.8 meV above E0
kT at 300 K: 25.9 meV; Boltzmann factor 0.587
parabolic lateral energy, 30 nm edge, mass 0.03 m0: 27.9 meV
all good
```
